Operator ordering in valence-band quantum wells: why symmetrising is not harmless

**One remote state**

Take two valence orbitals, X and Z, and a single s-like remote state whose energy E_s(z) changes along the growth axis z of a layered crystal. The in-plane wave number k_x is a number, while k_z = −i d/dz is an operator. The valence edge is at zero energy, and to first order in k the remote state couples to X through P k_x and to Z through P k_z. The constant P is taken as real, since its phase can be absorbed into the remote state. The remote row of the Schrödinger equation is

(E − E_s) f_s = P (k_x f_X + k_z f_Z).

Dividing by E − E_s(z) and inserting f_s into the X row, E f_X = k_x P f_s, gives

E f_X = k_x A(z) k_x f_X + k_x A(z) k_z f_Z,  A = P²/(E − E_s(z)).

The coupling from Z to X is k_x A k_z, with A to the left of k_z. From X to Z it is k_z A k_x. The two are Hermitian conjugates, so nothing needs repair.

Suppose instead that only the bulk coupling A k_x k_z were known, and A were then allowed to vary. A natural guess is ½k_x(A k_z + k_z A). It differs from the derived operator by ½k_x(A k_z − k_z A). Acting on any f,

(A k_z − k_z A) f = −iA f′ + i(A f)′ = iA′ f.

The guess has therefore lost the term (i/2)k_x A′(z), which sits where the material changes.

**The belief and its appeal**

The belief is that when Luttinger parameters depend on position, every product of a parameter and k_z may be symmetrised, because the purpose of ordering is to make the Hamiltonian Hermitian. Much speaks for it. The rule gives real energies, conserves probability current and returns the right zero-field bulk bands. It also needs no parameters beyond γ1, γ2 and γ3.

But these properties do not select it. Any Hermitian ordering conserves current, and any ordering has the same zero-field bulk bands, since constants commute with k_z. The choice must come from the elimination that produced the parameters.

**The general elimination**

Let remote states r couple to valence orbitals b through Σ_i W_rib k_i, with constant real W. Direct k coupling among remote states and their own kinetic energy are neglected. The steps above then give the valence operator

H_ab = Σ_ij k_i [Σ_r W_ria W_rjb /(E − E_r(z))] k_j.

The bracket stands between two wave-number operators. The free-electron term k² is added on the diagonal; its coefficient is uniform and has no ordering problem. From here on, coefficients are in units of ħ²/2m0, energies are electron energies, and E in the denominators is set at the local valence edge. For a ≠ b, cubic symmetry allows

H_aa = k_a L k_a + Σ_(c≠a) k_c M k_c,
H_ab = k_a N₊ k_b + k_b N₋ k_a.

Four kinds of remote state contribute.

- Γ1 (s-like) couples to orbital a through k_a. It adds F to L and F to N₊, as in the opening case.
- Γ12 is a pair, also coupled to a through k_a, with relative strengths (−1, −1, 2)/√2 and √(3/2)(1, −1, 0). The squares sum to 2 for each axis, and the products of two different axes sum to −1. It adds 2G to L and −G to N₊.
- Γ15 (p-like) has a state y′ reached from X by k_z and from Z by k_x. The path between X and Z is k_z H1 k_x, which belongs to N₋. It adds H1 to M and to N₋.
- Γ25 follows the same paths with one sign reversed. It adds H2 to M and −H2 to N₋.

Hence

L = 1 + F + 2G, M = 1 + H1 + H2, N₊ = F − G, N₋ = H1 − H2.

The two orders of k_x and k_z carry different remote states, and nothing makes N₊ and N₋ equal. This is the Burt-Foreman ordering. Symmetrising replaces both by N/2, where N = N₊ + N₋.

**From Luttinger parameters to N₊ and N₋**

For k along z, the heavy band edge state (X+iY)/√2 has coefficient M, which by definition is −(γ1 − 2γ2). The light state is one third X,Y-like and two thirds Z-like, so M/3 + 2L/3 = −(γ1 + 2γ2), and L = −(γ1 + 4γ2). For k along [111], the orbital matrix has diagonal (L+2M)/3 = −γ1 and off-diagonal N/3. Its transverse, heavy value is −γ1 − N/3 = −(γ1 − 2γ3), so N = −6γ3.

Bulk bands thus fix only the sum N. From M and N₋ above,

N₋ = M − 1 − 2H2.

The closure used here neglects the Γ25 states, H2 = 0. This is an extra physical assumption, and its effect is estimated below.

**What symmetrising removes**

Write D = N₊ − N₋, so that N± = N/2 ± D/2. Then

N₊k_z + k_zN₋ = ½(N k_z + k_z N) + ½(D k_z − k_z D)
= ½(N k_z + k_z N) + (i/2)D′.

The XZ element therefore gains (i/2)k_xD′ over its symmetrised form, and the ZX element gains the conjugate. The YZ pair does the same with k_y. The XY element contains no k_z and does not change. With orbital angular momentum L_y = i(|X⟩⟨Z| − |Z⟩⟨X|) and L_x = −i(|Y⟩⟨Z| − |Z⟩⟨Y|),

H_BF − H_sym = ½D′(z)(k_x L_y − k_y L_x).

At an abrupt interface D′ is a delta function with the jump of D as its weight. Without a magnetic field, the orderings agree when the in-plane wave number is zero, or where D is uniform.

The matching conditions change too. Take k_y = 0 and collect the terms in which k_z stands leftmost. The quantity it acts on must be continuous, or its derivative would leave an unbalanced delta function. Besides the envelopes themselves, the continuous quantities are

M k_zψ_X + N₋k_xψ_Z, M k_zψ_Y, and L k_zψ_Z + N₊k_xψ_X.

Symmetrising replaces both N₋ and N₊ here by N/2.

**Heavy and light holes**

Spin-orbit coupling forms the fourfold band edge Γ8. Three of its states are

h = (X+iY)↑/√2,
l₊ = [(X+iY)↓ − 2Z↑]/√6,
l₋ = [(X−iY)↑ + 2Z↓]/√6.

For k_y = 0, the part of the h–l₊ coupling linear in k_x comes from X↑ in h and Z↑ in l₊. Its prefactor is −2/(√2√6) = −1/√3:

⟨h|H|l₊⟩ = −(k_x/√3)(N₊k_z + k_zN₋).

Between l₊ and l₋, the X↓–Z↓ part gives 2H_XZ/6 and the Z↑–X↑ part gives −2H_ZX/6:

⟨l₊|H|l₋⟩ = (k_x/3)(N₊k_z + k_zN₋ − k_zN₊ − N₋k_z)
= (k_x/3)(D k_z − k_z D) = (i/3)k_xD′.

This second coupling exists only at interfaces and is absent after symmetrising.

**A bulk case that exposes D**

In a magnetic field B along z the wave numbers no longer commute, and D matters even in a uniform crystal. For electron charge −e, k = −i∇ + eA/ħ, with A now the vector potential, and [k_x,k_y] = −ieB/ħ. The XY element is

k_xN₊k_y + k_yN₋k_x = ½N(k_xk_y + k_yk_x) + ½D[k_x,k_y].

With L_z = −i(|X⟩⟨Y| − |Y⟩⟨X|) and the unit ħ²/2m0 restored, the commutator part becomes (D/2)μ_B B L_z. The spin adds 2μ_B B S_z, with the free-electron g factor rounded to 2. Within Γ8, L acts as 2J/3 and S as J/3, so the sum is (D+2)μ_B B J_z/3. The Luttinger parameter κ is defined, for electron energies, by writing this sum as −2κμ_B B J_z, hence

κ = −(D + 2)/6.

Setting D = 0 would give κ = −1/3 for every material, whatever its γ parameters. The asymmetry is thus a bulk property as well.

**A check with the remote states kept**

The ordering can be tested without eliminating anything. A spinless model keeps X, Y, Z and nine remote states in a 6 nm well with abrupt steps and a 0.35 eV offset, at in-plane k = (0.4, 0.2) nm⁻¹. Free-electron terms are omitted. Measured from the well's valence edge, the remote energies are 1 eV in the well and 1 to 2 eV in the barrier. In this test E in the denominators is set at the well edge in both layers. The squared couplings are 0.70, 0.05, 0.14 and 0.02 eV² nm² for Γ1, Γ12, Γ15 and Γ25. Multiplying remote energies and squared couplings by a common scale s keeps the band-edge coefficients fixed, while the neglected energy dependence falls as 1/s.

For s = 10, 100 and 1000, the largest error among the top four levels is 1.38, 0.14 and 0.014 meV with Burt-Foreman ordering. With symmetrised ordering it is 7.4, 7.8 and 7.8 meV. The first converges to the full model and the second does not.

At s = 1 both errors are 11.7 meV. There the energy dependence of the remote coupling is the larger fault, and this measure does not separate the orderings. Correct ordering does not make a band-edge expansion accurate far from the edge.

**A well in numbers**

Consider a 6 nm well with γ = (11, 4.2, 4.8) between barriers with γ = (5, 1.6, 2.1), and a valence offset of 0.35 eV. The split-off energies are 0.33 eV in the well and 0.11 eV in the barrier, and the split-off states are kept, so the Hamiltonian has six bands. For the well,

M = −(11 − 8.4) = −2.6, N₋ = −2.6 − 1 = −3.6,
N = −28.8, N₊ = −28.8 + 3.6 = −25.2, D = −21.6.

The same steps give N₊ = −9.8, N₋ = −2.8 and D = −7.0 in the barrier. The κ values are 3.27 and 0.83. Half the jump of D is 7.3, so the omitted delta term has strength

7.3 × 0.0381 eV nm² = 0.278 eV nm²,

to be multiplied by the in-plane wave number.

At k = 0 the orderings agree, with the top level 18.4 meV below the well edge. Near k = 0 this level follows E₀ + c k², with

c = ⟨0|H₂|0⟩ + Σ_n |⟨n|H₁|0⟩|²/(E₀ − E_n),

where H₁ and H₂ are the parts of H linear and quadratic in k. There is no term linear in k, because H₁ changes parity in z. The first part is direct: half L and half M give −(γ1+γ2) = −15.2 in the well, and slight penetration into the barrier makes it −15.12. The sum is positive, since all other levels lie lower. In units of ħ²/2m0,

Burt-Foreman: c = −15.12 + 6.88 = −8.24, mass 1/8.24 = 0.121 m0;
symmetrised: c = −15.12 + 5.83 = −9.29, mass 1/9.29 = 0.108 m0.

Symmetrising makes the hole 11% too light relative to the Burt-Foreman result.

The sign can be traced for the most closely related pair, the even heavy envelope φ and the lowest odd light envelope χ, both real and with χ positive on the right. The symmetrised coupling contains −(i/2)∫N(φχ′ − φ′χ)dz. In the well the bracket is positive and N is negative, so the well contributes +i times a positive number. The interface term is (i/2)∫D′φχ dz. D rises by 14.6 at the right interface, where φχ is positive, and falls by 14.6 at the left, where φχ is negative. Both contributions are again +i times positive numbers. The interface term strengthens this coupling, in line with the larger computed sum. This pair gives the largest single term but not the whole effect: it supplies 2.89 of the Burt-Foreman sum 6.88 and 0.42 of the difference 1.06 between the orderings, and the rest comes from deeper states.

With all else fixed, the mass change is −24% for a 3 nm well, −11% for 6 nm and −5% for 10 nm. This trend fits a contact term, which matters less when the envelopes are small at the interfaces.

Farther from k = 0 the error changes sign. Along [100], the top two subbands in meV are:

k = 0.2 nm⁻¹: Burt-Foreman −29.0, −55.6; symmetrised −29.3, −51.8.
k = 0.4 nm⁻¹: Burt-Foreman −40.7, −67.8; symmetrised −34.4, −64.5.
k = 0.6 nm⁻¹: Burt-Foreman −51.1, −87.3; symmetrised −40.6, −70.2.

These levels come from a 0.1 nm mesh. Converged values lie up to 0.06 meV higher, so the last digit can move by one, while c moves by at most 0.003. The symmetrised top subband starts too steep and then becomes too flat, ending 10.6 meV too high. The second subband starts at −62.4 meV and first rises with k in both schemes, by 6.8 meV at 0.2 nm⁻¹ with Burt-Foreman ordering and by 10.5 meV after symmetrising. A corrected mass for the top subband would not repair these errors.

**How far the numbers can be trusted**

The ordering shifts the curvature c by −1.06. Other changes, each made alone in the Burt-Foreman model, set the scale.

- Allowing roughly for the energy dependence of the Γ1 coupling, with gaps of 0.75 eV in the well and 1.35 eV in the barrier, gives −0.38. This is the largest neglected effect on c that was sized.
- Taking H2 as 10% of M − 1 gives +0.02. It changes D by 1.44 in the well and 1.12 in the barrier, so the jump changes by only 0.32 out of 14.6. If H2 differed more strongly between the materials, the effect could be larger.
- Splitting each interface step into two half-steps 0.6 nm apart, with averaged parameters between them, gives −0.03, so c is insensitive to this spreading of the interface.
- Moving the split-off band to 50 eV gives −0.44, and removing it entirely gives −0.45, which is why it was kept.
- Turning k to [110] gives no change at the printed precision. The fourfold symmetry of this well makes the quadratic term isotropic in the plane; warping enters at higher order.

The parameters are rough values in the regime of lattice-matched InGaAs wells in InP. They do not obey the constant-W assumption of the elimination. F = (L − 1 + 2N₊)/3 is −26.4 in the well and −10.7 in the barrier, which with the gaps above means Kane energies 2m0P²/ħ² of 19.8 and 14.4 eV. With the well's P in both layers, the jump of F would be 11.7 instead of 15.7. The part of the jump that comes from a varying P raises an ordering question of its own, which is not treated or sized here. Other barriers, with smaller offsets, or built-in strain would change the numbers. Compressive strain moves the light states away from the top heavy state and weakens the coupling sum. In the limit where that sum is negligible, both orderings would approach 1/15.1 = 0.066 m0. How far a given strain goes towards this limit is not sized here. A field of 50 kV/cm drops 30 meV across the well and removes its mirror symmetry; its effect on the subbands is not sized here. At 300 K, kT is 26 meV against a 44 meV spacing of the top two levels, and the second subband cannot be ignored. The anion also changes at an InGaAs/InP interface, and bond-specific terms, not sized here, can mix heavy and light holes even at k = 0.

The two orderings can approach the same mass near k = 0, as in the strain limit above, but this does not make the symmetrised form a neutral choice in general. Hermiticity admits a family of operators labelled by D(z), and symmetrising selects D = 0. Without a magnetic field, a symmetrised calculation can be repaired by adding ½D′(z)(k_xL_y − k_yL_x), with D taken from the remote states or from a stated closure. A magnetic field along z also requires the term (D/2)μ_B B L_z.

Computed values

```
hbar^2/2m0 = 0.038100 eV nm^2
REMOTE-BAND TEST (spinless model, 6 nm well, offset 0.35 eV)
squared couplings (eV^2 nm^2): {'F': 0.7, 'G': 0.05, 'H1': 0.14, 'H2': 0.02}
remote energies barrier (eV): {'F': 2.0, 'G': 1.25, 'H1': 1.3, 'H2': 1.0}
remote energies well (eV): {'F': 1.0, 'G': 1.0, 'H1': 1.0, 'H2': 1.0}
in-plane k = (0.4, 0.2) 1/nm; largest error of top 4 levels:
 scale    1: BF 11.66095 meV, SYM 11.67778 meV
 scale   10: BF 1.37564 meV, SYM 7.43767 meV
 scale  100: BF 0.14020 meV, SYM 7.75322 meV
 scale 1000: BF 0.01405 meV, SYM 7.78510 meV
WORKED EXAMPLE (rough InGaAs/InP-like values)
well width 6.0 nm, valence offset 0.35 eV
barrier: gammas (5.0, 1.6, 2.1), gap 1.35 eV, split-off 0.11 eV
 L -11.40, M -1.80, N+ -9.80, N- -2.80, N/2 -6.30, D -7.00, kappa 0.833 (hbar^2/2m0)
well: gammas (11.0, 4.2, 4.8), gap 0.75 eV, split-off 0.33 eV
 L -27.80, M -2.60, N+ -25.20, N- -3.60, N/2 -14.40, D -21.60, kappa 3.267 (hbar^2/2m0)
|jump of D|/2 = 7.300 hbar^2/2m0 = 0.2781 eV nm^2
top level at k=0: finite elements -18.461 meV, transcendental equation -18.446 meV
Z-row flux jump at k=0.3 1/nm, SYM flux on BF wave = 1: BF 0.03347
top three subbands along [100], meV (BF | SYM):
 k=0.0 1/nm: -18.46 -62.36 -73.71 | -18.46 -62.36 -73.71
 k=0.2 1/nm: -28.98 -55.57 -93.98 | -29.33 -51.84 -98.19
 k=0.4 1/nm: -40.69 -67.82 -127.12 | -34.43 -64.45 -127.97
 k=0.6 1/nm: -51.14 -87.32 -148.40 | -40.57 -70.18 -134.74
top-subband curvature at k=0 (hbar^2/2m0):
 BF: direct -15.118, coupling 6.883, total -8.235
 SYM: direct -15.118, coupling 5.825, total -9.292
 ordering shift SYM - BF = -1.057
in-plane hole mass -1/curvature (m0):
 width  3.0 nm: BF 0.1514, SYM 0.1144, change -24.5 %
 width  6.0 nm: BF 0.1214, SYM 0.1076, change -11.4 %
 width 10.0 nm: BF 0.1066, SYM 0.1010, change -5.3 %
curvature changes from other effects, BF model (hbar^2/2m0):
 finite gap (energy-dependent F): -0.381
 H2 = 10 % of M-1: +0.024
 interfaces graded over 0.6 nm: -0.034
 direction [110] instead of [100]: +0.000
 four-band limit (split-off at 50 eV): -0.439
kT at 300 K = 25.85 meV; top two levels apart by 43.90 meV
potential drop across well at 50 kV/cm = 30.0 meV
```
